# Half-Select Disturb and the Voltage Scale of Resistive Switching

## The question

A crossbar memory has a resistive cell at every crossing of a row and a column. There is no selector in series with the cell unless a part says so. At constant voltage $V$ a cell switches after the time

$$t(V)=t_0\,e^{-V/V_0},\qquad V>0 .$$

The voltage scale $V_0$ is the increase in voltage that shortens the switching time by a factor $e$. To write a cell, its row is held at $V_w=2$ V and its column at zero for a time $t_p$, while all other rows and columns are held at $V_w/2$. Voltages are counted positive in the switching direction, and $t_0$ and $V_0$ are the same for all cells unless stated otherwise.

Parts (a) to (d) concern the general law, and parts (e) to (g) a model of a TiO$_2$ cell.

## (a) Which cells are disturbed, and how often?

*Find the voltage on every cell during a write. How many disturb pulses does a cell in an $n\times n$ array receive when every other cell of its row and column is written once? Evaluate for $n=1024$.*

**Answer.** The cell voltage is the row voltage minus the column voltage.

- Selected cell: $V_w-0=V_w$.
- Other cells of the selected row: $V_w-V_w/2=V_w/2$.
- Other cells of the selected column: $V_w/2-0=V_w/2$.
- All remaining cells: $V_w/2-V_w/2=0$.

The cells at $V_w/2=1$ V are half-selected. They are biased in the switching direction, so each pulse pushes them towards an unwanted switching event.

A given cell shares its row with $n-1$ others and its column with $n-1$ others. Writing each of these once gives it $2(n-1)$ half-select pulses. For $n=1024$ this is 2046, so one million pulses arrive after $10^6/2046\approx 489$ such rounds, provided that the cell itself is not rewritten meanwhile. One million is therefore a modest demand on an array of this size. Erase pulses of the opposite sign, which could undo some of the progress, are left out of this count.

## (b) How do pulses add up?

*The state of a cell is described by $x$, which runs from 0 (unswitched) to 1 (switched) and obeys $\dot x=f(x)\,r(V)$ with $f>0$. The state is kept between pulses. Show that $N$ pulses of width $t_p$ leave the cell unswitched if and only if $Nt_p<t(V)$, whatever the form of $f$. What changes if $x$ relaxes between pulses?*

**Answer.** Divide the equation of motion by $f(x)$ and integrate over time:

$$\int_0^{x}\frac{dx'}{f(x')}=\int_0^{T} r(V)\,dt .$$

Let $G$ be the value of the left side at $x=1$. At constant voltage the cell switches when $r(V)\,t(V)=G$, so $r(V)=G/t(V)$. During $N$ pulses the voltage is on for a total time $Nt_p$. Between pulses $x$ stands still and nothing is added. The right side is then

$$N t_p\, r(V)=G\,\frac{N t_p}{t(V)} .$$

Because $f>0$, the left side grows steadily with $x$, and $x<1$ means that it is smaller than $G$. The cell is unswitched if and only if $Nt_p/t(V)<1$. The function $f$ has dropped out: it decides how $x$ moves on its way, but not when it arrives.

Relaxation changes this. Suppose that each pulse adds $\delta$ to $x$ and that a fraction $\kappa<1$ of $x$ is left at the start of the next pulse. The values just after successive pulses obey $x_{k+1}=\kappa x_k+\delta$. Starting from $x_1=\delta$ they form a geometric sum, which rises towards

$$x_\infty=\delta\,(1+\kappa+\kappa^2+\dots)=\frac{\delta}{1-\kappa}.$$

With $\delta=0.01$ and $\kappa=0.9$ the limit is 0.100, and the cell never switches. Without relaxation it would switch after 100 pulses. The bound found next therefore rests on the assumption that progress is kept.

## (c) The bound on the voltage scale

*Show that a cell can be written at 2 V and survive $N=10^6$ half-select pulses only if $V_0$ is below about 72 mV. Is the condition also sufficient?*

**Answer.** The selected cell must switch within one pulse, and a half-selected cell must not switch within $N$ pulses of the same width:

$$t_p\ge t(V_w),\qquad N t_p<t(V_w/2).$$

Together these read

$$t(V_w)\le t_p<\frac{t(V_w/2)}{N}.$$

A pulse width with this property exists if and only if the left end lies below the right end, that is, if

$$N<\frac{t(V_w/2)}{t(V_w)}
=\frac{t_0\,e^{-V_w/(2V_0)}}{t_0\,e^{-V_w/V_0}}
=e^{V_w/V_0-V_w/(2V_0)}=e^{V_w/(2V_0)} .$$

The prefactor $t_0$ cancels, so a faster or slower material with the same $V_0$ does no better. The logarithm is an increasing function, hence $\ln N<V_w/(2V_0)$. Multiplication by the positive quantity $V_0/\ln N$ gives

$$\boxed{V_0<\frac{V_w}{2\ln N}}$$

For the given numbers,

$$V_0<\frac{2\ \text{V}}{2\times 13.8155}=72.4\ \text{mV}.$$

Within the assumptions the condition is both necessary and sufficient, if $t_p$ is then chosen in the allowed interval.

The meaning is simple: six decades of time must fit into the 1 V between half and full bias. That is $1\ \text{V}/6=166.7$ mV per decade, which equals $V_0\ln 10$ at the bound.

A count of pulses, one at a time, with the state-dependent speed $f(x)=0.2+x$ and the shortest allowed $t_p$, tests the result. A cell with $V_0=70$ mV switches after 1,600,322 pulses and so survives the million. A cell with 80 mV switches after 268,339 and fails. An increase of $V_0$ by one seventh thus costs a factor of six in endurance against disturb, because $V_0$ stands in an exponent.

At the bound itself the count is 1,000,001. The count holds $f$ at its starting value during each pulse, although $f$ grows. This delays switching by about $\tfrac12\ln[f(1)/f(0)]=\tfrac12\ln 6\approx0.9$ pulse, which accounts for the extra one.

## (d) Margins, chance and selectors

*How does the bound change if (i) the pulse is ten times longer than necessary, (ii) the selected cell loses 0.1 V in the wires while a half-selected cell receives its full 1 V, (iii) switching is random and memoryless with mean time $t(V)$, and both the write-failure probability and the disturb probability after $N$ pulses may be at most $10^{-6}$? (iv) What must a selector do for a cell with $V_0=100$ mV?*

**Answer.** (i) With $t_p=m\,t(V_w)$, survival requires $Nm\,t(V_w)<t(V_w/2)$. This is the earlier condition with $N$ replaced by $mN$:

$$V_0<\frac{V_w}{2\ln(mN)}=\frac{1\ \text{V}}{\ln 10^7}=62.0\ \text{mV}.$$

The same formula covers a spread of $t_0$ between cells. If the slowest cell has a $t_0$ that is $m$ times that of the fastest, the pulse must suit the slowest, and the fastest sees it as $m$ times too long.

(ii) With a loss $d$, the two cell voltages are $V_w-d$ and $V_w/2$. Their difference is $V_w/2-d$, and it takes the place of $V_w/2$ in the exponent:

$$V_0<\frac{V_w/2-d}{\ln N}=\frac{0.9\ \text{V}}{13.8155}=65.1\ \text{mV}.$$

(iii) A memoryless cell is still unswitched after a time $t$ with probability $e^{-t/t(V)}$. Let $\epsilon_w$ and $\epsilon_d$ be the permitted probabilities of write failure and disturb. The write demands

$$e^{-t_p/t(V_w)}\le\epsilon_w\quad\Rightarrow\quad t_p\ge t(V_w)\ln\frac1{\epsilon_w}.$$

The survival probabilities of the $N$ pulses multiply, so the disturb condition is

$$1-e^{-Nt_p/t(V_w/2)}\le\epsilon_d\quad\Rightarrow\quad Nt_p\le -t(V_w/2)\ln(1-\epsilon_d).$$

Elimination of $t_p$ gives

$$V_0\le\frac{V_w}{2\ln M},\qquad M=\frac{N\ln(1/\epsilon_w)}{-\ln(1-\epsilon_d)} .$$

For $\epsilon_w=\epsilon_d=10^{-6}$, $M\approx10^6\times13.8\times10^6=1.38\times10^{13}$ and $\ln M\approx30.3$, so $V_0$ may be at most 33.1 mV. The deterministic bound is more than halved, chiefly because a rare early event now counts as a failure. Relaxation gives no protection here, since a memoryless cell has no stored progress to lose.

A simulation with 1000 pulses, $\epsilon_w=0.01$, $\epsilon_d=0.1$ and $V_0$ at its limit, on 40,000 cells, gave failure fractions of 0.0102 and 0.0982. The statistical standard errors are 0.0005 and 0.0015, so both agree with their targets.

(iv) Let the cell proper receive $V_w$ when selected and $V_c$ when half-selected. Then $N<e^{(V_w-V_c)/V_0}$, or

$$V_c<V_w-V_0\ln N=2-0.100\times13.8155=0.618\ \text{V}.$$

The selector must take at least $1-0.618=0.382$ V of the half-select bias. This supposes that it takes nothing during the write. If it then takes $s$, the lines must supply $V_w+s$, the half-select bias rises to $(V_w+s)/2$, and the selector must hold back $0.382\ \text{V}+s/2$.

## (e) What sets the voltage scale?

*In a TiO$_2$ cell, switching occurs when oxygen vacancies of charge number $z=2$ hop across a gap of length $L=3$ nm. The hop length is $a=0.3$ nm, the barrier $E_a=1$ eV, the attempt rate $\nu=10^{13}$ s$^{-1}$ and the temperature 300 K. Take the time of one net hop as the switching time. Derive $V_0$ for a uniform field. Does the cell meet the bound? What gap would?*

**Answer.** The field is $V/L$. Assume that the top of the barrier stays half a hop away at every field. The field then lowers the forward barrier by the charge $ze$ times the potential drop over $a/2$:

$$\Delta E=ze\,\frac VL\,\frac a2=\frac{ezaV}{2L}.$$

It raises the backward barrier by the same amount. The net rate is

$$\frac1{t(V)}=\nu e^{-E_a/kT}\left(e^{\Delta E/kT}-e^{-\Delta E/kT}\right)
=2\nu e^{-E_a/kT}\sinh\frac V{V_0},\qquad V_0=\frac{2kTL}{eza}.$$

For $V\gg V_0$ the second exponential is negligible, and the law of the question follows with $t_0=\nu^{-1}e^{E_a/kT}$. For the bound, the correction can be found in closed form. With $u=V_w/(2V_0)$,

$$\frac{t(V_w/2)}{t(V_w)}=\frac{\sinh 2u}{\sinh u}=2\cosh u=e^u+e^{-u}.$$

At the bound $e^u=N$, and the second term is smaller than the first by $N^{-2}=10^{-12}$.

With $kT=25.85$ meV,

$$V_0=\frac{2\times25.85\ \text{mV}\times3}{2\times0.3}=258.5\ \text{mV}.$$

The cell survives about $e^{1/0.2585}\approx48$ pulses instead of a million. It is also slow, with a write time of 2.75 s at 2 V. The selector formula of part (d) would demand $V_c<2-0.2585\times13.8155=-1.57$ V, so no positive cell voltage suffices within the exponential law.

Solving $V_0=2kTL/(eza)$ for the gap at the bound gives

$$L=\frac{eza\,V_0}{2kT}=\frac{2\times0.3\ \text{nm}\times72.38}{2\times25.85}=0.840\ \text{nm},$$

which is less than three hops. The switching times would be 6.30 ns at 2 V and 6.30 ms at 1 V.

Two limits apply to these figures. First, they depend on the fixed barrier top. At 2 V the short gap lowers the barrier by 0.71 eV out of 1 eV. For a cosine-shaped barrier, whose top and minimum shift with the field, the required gap would be about 0.54 nm if the attempt rate is held fixed; at such fields the well flattens and the attempt rate itself changes, so this value is only indicative. The 3 nm cell changes little: it would survive about 38 pulses instead of 48. Second, the times are means, treated here as fixed switching times. If a single random hop really switched the cell, a pulse of the mean length would fail in 37% of writes, and the stricter limit of part (d)(iii) would apply.

## (f) Temperature

*(i) The 0.840 nm cell is used at 358 K with the pulse width set at 300 K. How many half-select pulses does it survive? (ii) The current heats the 3 nm cell by 400 K at 2 V. Assume an ohmic cell whose temperature follows the pulse without delay. Does heating rescue it?*

**Answer.** (i) The pulse is fixed, so the number of pulses survived changes in proportion to $t(1\ \text{V})$. At 1 V the barrier is lowered by 0.357 eV to 0.643 eV. At 358 K, $kT=25.85\times358/300=30.85$ meV, and

$$\frac{N_{358}}{N_{300}}=\exp\left[0.643\left(\frac1{0.03085}-\frac1{0.02585}\right)\right]\approx e^{-4.03}\approx0.018 .$$

The cell survives $1.78\times10^4$ pulses. A design that just meets the bound at room temperature thus fails by a factor of 56 when warm.

(ii) The heating power of an ohmic cell varies as $V^2$, so the rise at 1 V is a quarter of 400 K. The temperatures are 700 K at full bias and 400 K at half bias, with $kT=60.3$ and 34.5 meV. In the 3 nm gap the barrier is lowered by 0.100 eV per volt, to 0.8 eV at 2 V and 0.9 eV at 1 V. Backward hops are neglected in the estimate

$$\ln\frac{t(1\ \text{V})}{t(2\ \text{V})}\approx\frac{0.9}{0.0345}-\frac{0.8}{0.0603}\approx12.8 .$$

The unrounded ratio is $3.81\times10^5$, from times of 21.9 ms and 57.6 ns. Heating raises the number of pulses survived from 48 to 381,000, which is still short of a million. This verdict depends on the ohmic assumption. If the current grew as $V^{1.5}$, with the same 400 K rise at 2 V, the half-selected cell would warm by only 71 K and survive about 3 million pulses.

The law is no longer a single exponential, but an effective scale can be defined from the two biases as $1\ \text{V}/\ln(3.81\times10^5)=77.8$ mV. It lies above 72.4 mV, in agreement with the failure. The general criterion, of which the bound is a special case, is that $t(V_w/2)/t(V_w)$ must exceed $N$.

## (g) Retention and the limits of the model

*(i) Continue the exponential law to zero bias. What storage time does a cell at the bound have, and what $V_0$ would give ten years with the same 6.30 ns pulse? (ii) Judge the 3 nm and 0.840 nm gaps against a rough breakdown field of 3 MV/cm and against electron tunnelling at 1 V through a barrier of 1 eV.*

**Answer.** (i) At the bound $V_w/V_0=2\ln N$, so

$$t_0=t_p\,e^{V_w/V_0}=t_p\,e^{2\ln N}=N^2t_p=10^{12}\times6.30\ \text{ns}=6300\ \text{s},$$

or 1.75 h. In the hopping model this is the mean time for a vacancy to leave its site in one given direction. The net drift vanishes at zero bias, so the figure measures loss by random hops in that direction. If a hop in either direction loses the stored state, the mean time is half as long. A mean time of ten years at 300 K requires $t_0/t_p=5.0\times10^{16}$, hence

$$V_0=\frac{V_w}{\ln(t_0/t_p)}=\frac{2\ \text{V}}{38.45}=52.0\ \text{mV}.$$

With the pulse held fixed and all times treated as sharp, storage is then a harder demand than a million disturb pulses. For random switching the order can reverse. If each failure probability may be at most $10^{-6}$, ten years of storage allow 36.4 mV, but a million disturb pulses only 33.1 mV.

A mean time of ten years also needs a higher barrier, since $t_0$ is set by $E_a$. At 300 K it must be about 1.28 eV, and at 358 K the mean time for that barrier is only 29 h. With the same hop length, 52.0 mV corresponds to a gap of 0.60 nm and a field of 33 MV/cm at 2 V, so this too is a figure of the model and not a design value.

(ii) The field at 2 V is $2\ \text{V}/3\ \text{nm}=6.7$ MV/cm in the longer gap and 23.8 MV/cm in the shorter one. These are 2.2 and 7.9 times the breakdown field. By this rough measure neither gap could hold 2 V, so the uniform-field results illustrate the model and do not describe a working cell.

For tunnelling, the barrier at depth $y$ is $\phi-eVy/L$ with $\phi=eV=1$ eV. The semiclassical (WKB) transmission for a free-electron mass $m$ is

$$T=\exp\left[-2\kappa L\int_0^1\sqrt{1-s}\,ds\right]=e^{-4\kappa L/3},\qquad \kappa=\frac{\sqrt{2m\phi}}{\hbar},$$

where $s=y/L$ and the integral equals $2/3$. This gives $1.3\times10^{-9}$ for 3 nm and $3.2\times10^{-3}$ for 0.840 nm. The short gap leaks over a million times more readily. If tunnelling carries the current in the high-resistance state, and the low-resistance state is the same for both gaps, the contrast between the two states is much smaller in the short gap. A larger electron mass would reduce both values.

Tunnelling also bears on the temperatures assumed earlier. Take a filament of 5 nm radius in an oxide with a thermal conductivity of 3 W/(m K). At 2 V the bias exceeds the barrier, so electrons tunnel through its triangular tip. Through the 3 nm gap this would warm the filament by about 0.1 K or less for the free-electron mass and by a few kelvin for a mass of 0.4 times that value, so the 400 K rise of part (f) requires another conduction path in the unswitched cell. In the 0.840 nm gap the same estimate gives from tens of kelvin for a heavy electron mass to more than a thousand for a light one, so the constant temperature assumed for that gap is an idealization too.

**Comparison with real cells.** The hopping parameters are rough typical values for vacancy motion in an oxide such as TiO$_2$. The 0.840 nm gap and its field are far from typical and show that, in this model, field-driven hopping at constant temperature is not a practical way to meet the bound. Real filamentary cells break the assumption of constant temperature. For an ohmic cell with the assumed 400 K rise, this moves the voltage scale from 258.5 mV to an effective 77.8 mV. Their fields are also non-uniform and their switching times scatter from cell to cell and from cycle to cycle. By part (d), a tenfold spread in $t_0$ lowers the permitted $V_0$ from 72.4 to 62.0 mV. For a 2 V write, a million pulses and half-voltage biasing, the figure of 72 mV is thus an ideal limit for cells that follow the exponential law and keep their progress. Under these conditions a design without a selector needs a smaller value once margins are included, and one with a selector can accept a larger one only if the selector takes a larger share of the voltage from a half-selected cell than from the selected one. The bound concerns disturb only. Half-selected cells also draw current, and the resulting voltage drop in the wires can prevent writing even when $V_0$ is small enough. For example, let all cells be ohmic with 1 MΩ, let the wires have 1 Ω per cell, and let the selected row and column each be driven from one end. The farthest cell of a $1024\times1024$ array then receives only about 1.27 V of the 2 V. A selector may therefore be needed to limit leakage as well as disturb.

The numerical output lists most of the values used here.

## Numbers as computed

```
write bias: 2.0 V; half-select bias: 1.0 V
half-select pulses N: 1e+06; ln N: 13.8155
bound on V0: 72.38 mV
bound per decade of time: 166.7 mV
pulses counted to switching at the bound: 1000001
pulses counted at V0 = 70 mV: 1600322
pulses counted at V0 = 80 mV: 268339
array side: 1024 cells; full rewrites for N: 489
relaxing cell: step 0.01, kept 0.9, peak progress 0.100
pulse 10 times longer: V0 below 62.0 mV
wire loss 0.1 V: V0 below 65.1 mV
random switching, both error targets: 1e-06
random switching: V0 below 33.1 mV
Monte Carlo write failures: 0.0102 (target 0.01)
Monte Carlo disturbed cells: 0.0982 (target 0.1)
V0 = 100 mV: cell limit at half-select 0.618 V
selector must then take: 0.382 V
TiO2 gap: z = 2, a = 0.3 nm, L = 3.0 nm
barrier: 1.0 eV; attempt rate: 1e+13 1/s
temperature: 300 K; kT: 25.85 meV
barrier lowering in the 3 nm gap: 0.100 eV per V
V0 of the 3 nm gap, isothermal: 258.5 mV
pulses survived, isothermal: 47.9
isothermal write time at 2 V: 2.75 s
cell limit at half-select, 3 nm gap: -1.57 V
gap needed by field alone: 0.840 nm
barrier lowering in that gap: 0.357 eV per V
its switching time at 2 V: 6.30 ns
its switching time at 1 V: 6.30 ms
its zero-bias escape time: 1.75 h
V0 for ten-year retention, same pulse: 52.0 mV
backward/forward hop ratio at 1 V: 1.0e-12
pulses survived at 358 K, 300 K pulse: 1.78e+04
assumed heating: 400 K at 2 V, 100 K at 1 V
heated 3 nm gap, write time: 57.6 ns
heated 3 nm gap, time at 1 V: 21.9 ms
heated 3 nm gap, pulses survived: 3.81e+05
heated 3 nm gap, effective V0: 77.8 mV
rough breakdown field (input): 3 MV/cm
field at 2 V, 3 nm gap: 6.7 MV/cm
field at 2 V, needed gap: 23.8 MV/cm
fields over breakdown: 2.2 and 7.9
electron barrier for tunnelling: 1.0 eV
WKB transmission at 1 V, 3 nm gap: 1.3e-09
WKB transmission at 1 V, needed gap: 3.2e-03
```
